# Why the sneak current saturates in a floating-line diode crossbar: verification in Python

```python
"""
Sneak current of an N x N crossbar of identical ideal diodes, floating lines.
Result under test, with M = N - 1 and v = V/VT:
  I_sneak = M*Is*( 2N/(1 + sqrt(1 + 4*M*N*exp(-v))) - 1 )  ->  M^2 * Is
V: voltage from selected word line to selected bit line; VT = kT/e;
Is: reverse saturation current of one diode. All other lines float.
In the solvers, voltages are in units of VT and currents in units of Is.
rho = Is*R/VT describes a memory resistor R in series with a diode.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

T = 300.0
VT = const.k * T / const.e
IS = 1e-12
N = 1000
M = N - 1


def sneak_formula(n, v):
    root = np.sqrt(1 + 4 * (n - 1) * n * np.exp(-v))
    return (n - 1) * (2 * n / (1 + root) - 1)


def forward_drop(n, v):
    root = np.sqrt(1 + 4 * (n - 1) * n * np.exp(-v))
    return np.log(2 * n / (1 + root))


def cell(dv, rho=None):
    """Current and differential conductance of a cell (diode, resistor)."""
    if rho is None:
        e = np.exp(dv)
        return e - 1, e
    lam = lambertw(rho * np.exp(rho + dv)).real
    return lam / rho - 1, lam / (rho * (1 + lam))


def solve_network(n, v, rho=None, seed=1):
    """Solve current balance on every floating line, no symmetry assumed.
    Index 0 is the selected line. The step length ensures descent of the
    convex function whose gradient is the vector of net line currents."""
    rng = np.random.default_rng(seed)
    m = n - 1
    x = v / 2 + rng.uniform(-2, 2, 2 * m)
    for _ in range(300):
        word = np.append(v, x[:m])
        bit = np.append(0.0, x[m:])
        cur, g = cell(word[:, None] - bit[None, :], rho)
        net = np.concatenate([cur[1:].sum(axis=1), -cur[:, 1:].sum(axis=0)])
        jac = np.zeros((2 * m, 2 * m))
        jac[:m, m:] = -g[1:, 1:]
        jac[m:, :m] = -g[1:, 1:].T
        line_g = np.concatenate([g[1:].sum(axis=1), g[:, 1:].sum(axis=0)])
        jac[np.arange(2 * m), np.arange(2 * m)] = line_g
        step = -solve(jac, net, assume_a="pos")
        size = max(step.max(), 0.0) - min(step.min(), 0.0)
        if size < 1e-8:
            return cur[0, 1:].sum(), cur[1:, 0].sum(), x[:m], x[m:], line_g
        x = x + step * np.log1p(size) / size
    raise AssertionError("network solver did not converge")


def series_groups(n, v, rho=0.0):
    """Fraction of M^2*Is from the voltage sum of three diode groups."""
    m = n - 1

    def excess(x):
        fwd = np.log1p(m * x) + rho * m * x
        rev = -np.log1p(-x) + rho * x
        return 2 * fwd + rev - v
    return brentq(excess, 0.0, 1 - 1e-15, xtol=1e-18, rtol=1e-14)


# Full nodal solution against the closed form
checks = [(N, 0.4), (12, 0.05), (12, 0.2), (12, 0.4), (12, -0.3)]
for n, volt in checks:
    v = volt / VT
    i_in, i_out, words, bits, line_g = solve_network(n, v)
    ref = sneak_formula(n, v)
    assert abs(i_in / ref - 1) < 1e-6 and abs(i_out / ref - 1) < 1e-6
    assert np.ptp(words) < 1e-6 and np.ptp(bits) < 1e-6
    assert abs(v - bits[0] - forward_drop(n, v)) < 1e-6
    assert abs(words[0] - forward_drop(n, v)) < 1e-6
    assert np.allclose(line_g, n, rtol=1e-6)
    if n == N:
        full_current = i_in * IS
        full_spread = max(np.ptp(words), np.ptp(bits)) * VT

# Saturation follows the number of reverse-biased cells
for n in (12, 24, 48):
    i_in = solve_network(n, 0.7 / VT)[0]
    assert abs(i_in / (n - 1) ** 2 - 1) < 1e-5

# Reverse polarity: one group of M diodes sets the limit
assert abs(solve_network(12, -0.5 / VT)[0] / -11 - 1) < 1e-3

# Limiting laws against the numerical series circuit
v = 1e-3
assert abs(series_groups(N, v) * (2 * M + 1) / v - 1) < 1e-3
v = 0.18 / VT
assert abs(M * series_groups(N, v) / (np.exp(v / 2) - 1) - 1) < 0.03
v = 0.6 / VT
assert abs((1 - series_groups(N, v)) / (N**2 * np.exp(-v)) - 1) < 1e-3


def volts_for_fraction(f):
    return VT * np.log((1 + M * f) ** 2 / (1 - f))


for f in (0.5, 0.9, 0.99):
    v_num = brentq(lambda s: sneak_formula(N, s) / M**2 - f, 0.1, 40)
    assert abs(v_num * VT - volts_for_fraction(f)) < 1e-8

# Series resistors: uniform case, then a random stored pattern
R_LOW, R_HIGH = 1e5, 1e7
V_READ = 1.0
i_in = solve_network(12, 0.3 / VT, np.full((12, 12), 0.02))[0]
assert abs(i_in / (121 * series_groups(12, 0.3 / VT, 0.02)) - 1) < 1e-6
pattern = np.random.default_rng(5).choice([R_LOW, R_HIGH], (40, 40))
i_in = solve_network(40, V_READ / VT, pattern * IS / VT)[0]
assert abs(i_in / 39**2 - 1) < 1e-6

# Selected cell in its two states at the read voltage
sel = {}
for name, res in (("low", R_LOW), ("high", R_HIGH)):
    sel[name] = IS * cell(V_READ / VT, res * IS / VT)[0]
    left = V_READ - sel[name] * res - VT * np.log1p(sel[name] / IS)
    assert abs(left) < 1e-9
sneak = IS * sneak_formula(N, V_READ / VT)
fwd = VT * forward_drop(N, V_READ / VT)
rev = V_READ - 2 * fwd

# Thermionic emission: Richardson constant from the one-way electron flux
SIDE, FILM, EPS_R, V_BI = 50e-9, 50e-9, 10.0, 0.4
rich = 4 * np.pi * const.m_e * const.k**2 * const.e / const.h**3
p_th = np.sqrt(2 * const.m_e * const.k * T)
flux_x = quad(lambda s: s * np.exp(-s * s), 0, 10)[0] * p_th**2 / const.m_e
gauss = quad(lambda s: np.exp(-s * s), -10, 10)[0] * p_th
j_num = 2 * const.e / const.h**3 * flux_x * gauss**2
assert abs(j_num / (rich * T**2) - 1) < 1e-8
barrier = VT * np.log(rich * T**2 * SIDE**2 / IS)
T_HOT = 358.15
VT_HOT = const.k * T_HOT / const.e
is_hot = rich * T_HOT**2 * SIDE**2 * np.exp(-barrier / VT_HOT)
sneak_hot = is_hot * sneak_formula(N, V_READ / VT_HOT)


# Image-force lowering of the barrier by the field in the film
def lowering(field):
    return np.sqrt(const.e * field / (4 * np.pi * EPS_R * const.epsilon_0))


field_0 = V_BI / FILM
field_r = (V_BI + rev) / FILM
image = const.e / (16 * np.pi * EPS_R * const.epsilon_0)
top = minimize_scalar(lambda nm: field_r * nm * 1e-9 + image / (nm * 1e-9),
                      bounds=(0.05, 50), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.fun / lowering(field_r) - 1) < 1e-6
image_factor = np.exp((lowering(field_r) - lowering(field_0)) / VT)


# Semiclassical tunnelling below the top of a sharp triangular barrier.
# This overestimates tunnelling, since the image force rounds the barrier.
def tunnel_factor(mass_ratio):
    mass = mass_ratio * const.m_e
    c = 4 * np.sqrt(2 * mass * const.e) / (3 * const.hbar * field_r)
    area = quad(lambda d: np.exp(d / VT - c * d**1.5), 0, barrier,
                points=[0.02, 0.1], limit=200)[0]
    return 1 + area / VT


# Resistive drops; RC time constant of one floating line, others held fixed
R_WIRE = 3.0
wire_drop = 2 * N * R_WIRE * (sel["low"] + sneak)
mem_drop = R_HIGH * M * IS
c_cell = EPS_R * const.epsilon_0 * SIDE**2 / FILM
settling = N * c_cell * VT / (N * IS)
half_ideal = IS * M**2 * series_groups(N, 0.5 / VT)
half_res = IS * M**2 * series_groups(N, 0.5 / VT, R_HIGH * IS / VT)

print(f"Lines per side N: {N}")
print(f"Diode saturation current: {IS*1e12:.1f} pA")
print(f"Temperature: {T:.0f} K")
print(f"Thermal voltage: {VT:.5f} V")
print(f"Reverse-biased cells M^2: {M**2}")
print(f"Saturated sneak current M^2 Is: {M**2*IS*1e6:.6f} uA")
for volt in (0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 1.0, 2.0):
    value = IS * sneak_formula(N, volt / VT) * 1e6
    print(f"Sneak current at {volt:.2f} V: {value:.6f} uA")
print(f"Full 1000x1000 nodal solution, 0.40 V: {full_current*1e6:.6f} uA")
print(f"Spread of floating potentials there: {full_spread:.1e} V")
for f in (0.5, 0.9, 0.99):
    print(f"Voltage for {100*f:.0f} % of limit: {volts_for_fraction(f):.4f} V")
i_neg = IS * sneak_formula(N, -V_READ / VT)
print(f"Sneak current at -1 V: {i_neg*1e9:.4f} nA")
i_100 = IS * sneak_formula(100, V_READ / VT)
print(f"Sneak current at 1 V for N = 100: {i_100*1e6:.6f} uA")
print(f"Read voltage: {V_READ:.1f} V")
print(f"Forward drop, each of two groups: {fwd:.4f} V")
print(f"Reverse drop, middle group: {rev:.4f} V")
print(f"Current per forward sneak diode: {sneak/M*1e9:.4f} nA")
print(f"Sneak power at 1 V: {sneak*V_READ*1e6:.4f} uW")
print(f"Low, high resistance: {R_LOW/1e3:.0f}, {R_HIGH/1e3:.0f} kilohm")
print(f"Selected cell, low-resistance state: {sel['low']*1e6:.4f} uA")
print(f"Selected cell, high-resistance state: {sel['high']*1e6:.4f} uA")
print(f"State ratio without sneak: {sel['low']/sel['high']:.2f}")
ratio = (sel["low"] + sneak) / (sel["high"] + sneak)
print(f"State ratio with sneak: {ratio:.2f}")
print(f"Cell side, film thickness: {SIDE*1e9:.0f}, {FILM*1e9:.0f} nm")
print(f"Relative permittivity: {EPS_R:.0f}; built-in voltage: {V_BI:.1f} V")
print(f"Barrier inferred from Is: {barrier:.4f} eV")
print(f"Diode saturation current at {T_HOT:.2f} K: {is_hot*1e12:.2f} pA")
print(f"Sneak current at {T_HOT:.2f} K, 1 V: {sneak_hot*1e6:.2f} uA")
print(f"Film field, zero bias: {field_0*1e-8:.4f} MV/cm")
print(f"Film field, reverse cells at 1 V: {field_r*1e-8:.4f} MV/cm")
print(f"Leakage factor, image-force lowering: {image_factor:.2f}")
print(f"Sneak current with that factor: {sneak*image_factor*1e6:.2f} uA")
print(f"Sharp-triangle tunnelling factor, free mass: {tunnel_factor(1.0):.2f}")
print(f"Sharp-triangle tunnelling factor, 0.3 free mass: {tunnel_factor(0.3):.2f}")
print(f"Resistor drop, forward high-resistance sneak cell: {mem_drop*1e3:.2f} mV")
print(f"Sneak at 0.5 V, no resistors: {half_ideal*1e6:.5f} uA")
print(f"Sneak at 0.5 V, all high resistance: {half_res*1e6:.5f} uA")
print(f"Wire resistance per cell: {R_WIRE:.1f} ohm")
print(f"Upper estimate of wire drop: {wire_drop*1e3:.1f} mV")
print(f"Cell capacitance: {c_cell*1e18:.2f} aF")
print(f"RC time constant of one line, others fixed: {settling*1e9:.0f} ns")
print("no test failed")
```

Running it gives:

```
Lines per side N: 1000
Diode saturation current: 1.0 pA
Temperature: 300 K
Thermal voltage: 0.02585 V
Reverse-biased cells M^2: 998001
Saturated sneak current M^2 Is: 0.998001 uA
Sneak current at 0.05 V: 0.001626 uA
Sneak current at 0.10 V: 0.005891 uA
Sneak current at 0.20 V: 0.045701 uA
Sneak current at 0.30 V: 0.279593 uA
Sneak current at 0.40 V: 0.857477 uA
Sneak current at 0.50 V: 0.994056 uA
Sneak current at 0.60 V: 0.997918 uA
Sneak current at 1.00 V: 0.998001 uA
Sneak current at 2.00 V: 0.998001 uA
Full 1000x1000 nodal solution, 0.40 V: 0.857477 uA
Spread of floating potentials there: 1.4e-12 V
Voltage for 50 % of limit: 0.3393 V
Voltage for 90 % of limit: 0.4112 V
Voltage for 99 % of limit: 0.4757 V
Sneak current at -1 V: -0.9990 nA
Sneak current at 1 V for N = 100: 0.009801 uA
Read voltage: 1.0 V
Forward drop, each of two groups: 0.1786 V
Reverse drop, middle group: 0.6428 V
Current per forward sneak diode: 0.9990 nA
Sneak power at 1 V: 0.9980 uW
Low, high resistance: 100, 10000 kilohm
Selected cell, low-resistance state: 5.9666 uA
Selected cell, high-resistance state: 0.0711 uA
State ratio without sneak: 83.90
State ratio with sneak: 6.51
Cell side, film thickness: 50, 50 nm
Relative permittivity: 10; built-in voltage: 0.4 V
Barrier inferred from Is: 0.5019 eV
Diode saturation current at 358.15 K: 33.34 pA
Sneak current at 358.15 K, 1 V: 33.27 uA
Film field, zero bias: 0.0800 MV/cm
Film field, reverse cells at 1 V: 0.2086 MV/cm
Leakage factor, image-force lowering: 2.24
Sneak current with that factor: 2.24 uA
Sharp-triangle tunnelling factor, free mass: 2.42
Sharp-triangle tunnelling factor, 0.3 free mass: 4.36
Resistor drop, forward high-resistance sneak cell: 9.99 mV
Sneak at 0.5 V, no resistors: 0.99406 uA
Sneak at 0.5 V, all high resistance: 0.98958 uA
Wire resistance per cell: 3.0 ohm
Upper estimate of wire drop: 41.8 mV
Cell capacitance: 4.43 aF
RC time constant of one line, others fixed: 114 ns
no test failed
```
